\section*{The One-Third Power Law for Irreversible Two-Dimensional Islanding}

\section{Result and conditions}

Atoms arrive on a flat square lattice at a constant rate $F$ per site. An adatom hops at rate $D$ to each of its four neighbours. With the lattice spacing as unit of length, $D$ is also the diffusion coefficient. Let $N$ be the number of islands per site, $n$ the number of mobile adatoms per site, and $\theta=Ft$ the deposited coverage. For constant capture numbers $\sigma_1$ and $\sigma$, defined below,
\begin{equation}
N\simeq\left(\frac{3\sigma_1\theta}{\sigma^2}\right)^{1/3}
\left(\frac{F}{D}\right)^{1/3},\qquad \frac FD\to0,\quad \theta\ \text{fixed}.
\label{main}
\end{equation}
When the capture numbers are calculated from diffusion in two dimensions, $F/D$ is in addition divided by a slowly varying logarithm. The exponent $1/3$ is then a limit, and strict proportionality to $(F/D)^{1/3}$ does not hold.

The assumptions are these. Two adatoms that meet form a pair that neither dissolves nor moves (critical size one). Larger islands are also stable and immobile; they are compact and one layer high. Nothing desorbs. The coverage is small, so that coalescence and direct impact on islands are neglected. Arrival directly on or beside an adatom is also neglected, which requires large $D/F$. The supply is continuous and constant in time. Pulsed deposition is not covered in general. If the atoms arrive in sharp pulses and all adatoms are captured before the next pulse, $D$ sets only the speed of capture, and in these balances $N$ is fixed by the coverage and the dose per pulse. It does not change with $D$ or with the repetition rate, but it does change if the mean flux is altered through the dose per pulse.

In atomic units $\hbar=1$, so the rates $D$ and $F$ are energies. Their ratio $R=D/F$ is a pure number.

\section{Balance of adatoms and islands}

The capture number $\sigma$ is defined by the rate $\sigma Dn$ at which one average island collects adatoms. All islands together remove $\sigma DnN$ adatoms per site and time.

For two adatoms, the relative position diffuses with coefficient $2D$, because both move. One chosen adatom therefore meets others at rate $\sigma_1(2D)n$. Multiplication by $n$ counts every pair twice, so the rate of pair formation is
\begin{equation}
\tfrac12\,n\,\sigma_1(2D)n=\sigma_1Dn^2 .
\end{equation}
Each event creates one island and removes two adatoms. Dividing the time derivatives by $F$ gives
\begin{align}
\frac{dn}{d\theta}&=1-2\sigma_1Rn^2-\sigma RnN, \label{n}\\
\frac{dN}{d\theta}&=\sigma_1Rn^2. \label{N}
\end{align}
These are mean-field equations: they use average densities and ignore correlations between positions.

\section{Scaling and the nucleation delay}

Let the capture numbers be constant, and write
\begin{equation}
n=R^{-1/2}x,\qquad N=R^{-1/2}y,\qquad \theta=R^{-1/2}\tau .
\end{equation}
The derivatives become $dn/d\theta=dx/d\tau$ and $dN/d\theta=dy/d\tau$, while $Rn^2=x^2$ and $RnN=xy$. Hence
\begin{equation}
x'=1-2\sigma_1x^2-\sigma xy,\qquad y'=\sigma_1x^2,
\label{scaled}
\end{equation}
with $x=y=0$ at $\tau=0$. No $R$ remains.

At first $x\simeq\tau$ and $y\simeq\sigma_1\tau^3/3$, so adatoms outnumber islands. The next section shows that $x\to0$ and $y\to\infty$. The two curves therefore cross, first at some $\tau_\times$ that depends on $\sigma_1$ and $\sigma$ alone. The corresponding coverage,
\begin{equation}
\theta_\times=\tau_\times(F/D)^{1/2},
\end{equation}
is a measure of the nucleation delay. It has the exponent $1/2$, whereas the later island density has the exponent $1/3$.

\section{The one-third power}

The late behaviour of \eqref{scaled} follows in four steps.

First, $y$ grows without bound. It never decreases. If it stayed below a number $Y$, then $x'\ge1-2\sigma_1x^2-\sigma Yx$. This would keep $x$ eventually above a positive value, and $y'=\sigma_1x^2$ would then carry $y$ past $Y$, a contradiction.

Second, $x\to0$. Once $y\ge Y$, we have $x'\le1-\sigma Yx$, so $x$ eventually lies below any number larger than $1/(\sigma Y)$. Here $Y$ may be chosen as large as desired.

Third, define $w=\sigma xy$. Its derivative is
\begin{align}
w'&=\sigma yx'+\sigma xy'
=\sigma y(1-2\sigma_1x^2-w)+\sigma\sigma_1x^3\nonumber\\
&=\sigma y\left[1-2\sigma_1x^2+\frac{\sigma_1x^3}{y}-w\right].
\end{align}
The terms in the bracket other than $-w$ tend to one, and the relaxation rate $\sigma y$ grows. Thus $w\to1$, that is, $n\simeq1/(\sigma RN)$. Arrival is balanced by capture at islands.

Fourth,
\begin{equation}
(y^3)'=3y^2\sigma_1x^2=\frac{3\sigma_1}{\sigma^2}w^2
\longrightarrow\frac{3\sigma_1}{\sigma^2}.
\end{equation}
Therefore $y^3/\tau\to3\sigma_1/\sigma^2$. Returning to the original variables,
\begin{equation}
N^3=R^{-3/2}y^3\simeq R^{-3/2}\,\frac{3\sigma_1}{\sigma^2}\,\theta R^{1/2}
=\frac{3\sigma_1\theta}{\sigma^2}\frac FD ,
\end{equation}
which is \eqref{main}.

The physical reason is a feedback. More islands mean fewer adatoms, $n\propto1/N$, and the nucleation rate falls as $n^2\propto1/N^2$. Integrating $N^2dN$ produces the cube.

For $\sigma_1=3$, $\sigma=5$ and $\theta=0.1$, direct integration of \eqref{n} and \eqref{N} between $R=10^{12}$ and $10^{14}$ gives the exponents $0.3333$ for $N$ and $0.5000$ for $\theta_\times$.

\section{Capture by a disc}

The capture numbers are now calculated. Let an island be an absorbing disc of radius $a$. Away from it, adatoms are lost to all other sinks at rate $Dn/\xi^2$, where
\begin{equation}
\xi^{-2}=2\sigma_1n+\sigma N .
\label{xi}
\end{equation}
The stationary density obeys $D\nabla^2n-Dn/\xi^2+F=0$. Far away $n_\infty=F\xi^2/D$, so
\begin{equation}
\nabla^2n=\frac{n-n_\infty}{\xi^2},\qquad n(a)=0 .
\end{equation}
The radial solution that stays bounded is
\begin{equation}
n(r)=n_\infty\left[1-\frac{K_0(r/\xi)}{K_0(a/\xi)}\right].
\end{equation}
Since $K_0'=-K_1$, the inward current is
\begin{equation}
2\pi aD\,n'(a)=2\pi Dn_\infty\,\frac a\xi\,\frac{K_1(a/\xi)}{K_0(a/\xi)} .
\end{equation}
Identifying $n_\infty$ with the mean adatom density, we obtain
\begin{equation}
\sigma=2\pi z\frac{K_1(z)}{K_0(z)},\qquad z=\frac a\xi .
\label{disc}
\end{equation}

For a pair of adatoms the diffusion coefficient is $2D$, and the loss rate is also doubled because either atom may be lost. The length $\xi$ is unchanged. Thus $\sigma_1$ is given by \eqref{disc} with $a$ replaced by an adatom capture radius $a_1$. This continuum form holds for $\xi\gg a_1$; at $\xi^{-2}=0.08$, typical of $D/F\approx10^4$, it exceeds the lattice value by about $4\%$.

\section{The capture radius of an adatom}

Two adatoms bind when they occupy adjacent sites. At distances well below $\xi$, their relative density satisfies the lattice Laplace equation outside the binding sites. Define $A$ by $A(0)=0$ and
\begin{equation}
\sum_{\text{neighbours}}A-4A=\delta_{\mathbf r,0}.
\end{equation}
At the origin this gives $4A(1,0)=1$, so $A=1/4$ on the neighbours. The required profile, which vanishes there, is proportional to $A-1/4$.

Its distant form follows from the Fourier solution
\begin{equation}
A(\mathbf r)=\int\frac{d^2k}{(2\pi)^2}\,
\frac{1-\cos\mathbf k\cdot\mathbf r}{4-2\cos k_x-2\cos k_y},
\end{equation}
with both components running from $-\pi$ to $\pi$. Take $\mathbf r=(m,0)$. The $k_y$ integral uses
\begin{equation}
\int_{-\pi}^{\pi}\frac{dk_y}{2\pi}\frac1{b-2\cos k_y}=\frac1{\sqrt{b^2-4}},
\qquad b=4-2\cos k_x,
\end{equation}
which is the residue at the root of $w^2-bw+1$ inside the unit circle, with $w=e^{ik_y}$. With $s=\sin(k/2)$, $b-2=4s^2$ and $b+2=4(1+s^2)$, so
\begin{equation}
A(m,0)=\frac1{4\pi}\int_0^\pi\frac{1-\cos mk}{s\sqrt{1+s^2}}\,dk .
\end{equation}

Split $1/(s\sqrt{1+s^2})$ into $1/s$ and a remainder. For the first part,
$1-\cos mk=2s\sum_{j=1}^m\sin[(j-\tfrac12)k]$, hence
\begin{equation}
\int_0^\pi\frac{1-\cos mk}{s}dk=4\sum_{j=1}^m\frac1{2j-1}
\simeq2\ln m+4\ln2+2\gamma ,
\end{equation}
where $\gamma$ is Euler's constant. In the remainder, which is regular at $k=0$, the oscillating cosine drops out for large $m$. With $c=\cos(k/2)$ and $t=c/\sqrt{2-c^2}$, one has $dt/(1-t^2)=dc/[(1-c^2)\sqrt{2-c^2}]$, and therefore
\begin{align}
\int_0^\pi\left[\frac1{s\sqrt{1+s^2}}-\frac1s\right]dk
&=2\lim_{c\to1}(\operatorname{artanh}t-\operatorname{artanh}c)\nonumber\\
&=\lim_{c\to1}\ln\frac{1-c}{1-t}=-\ln2 ,
\end{align}
because $dt/dc=2$ at $c=1$. Adding the parts,
\begin{equation}
A\simeq\frac1{2\pi}\left(\ln r+\gamma+\tfrac32\ln2\right).
\end{equation}
Far from the origin the lattice equation becomes the isotropic continuum equation, so the constant found along the axis serves in every direction. Comparing $A-1/4$ with the disc profile $(2\pi)^{-1}\ln(r/a_1)$ yields
\begin{equation}
a_1=\frac{e^{\pi/2-\gamma}}{\sqrt8}\approx0.955 .
\end{equation}

\section{The logarithm in two dimensions}

For large compact islands $\pi a^2N\simeq\theta$. After the transient $\xi^{-2}\simeq\sigma N$. Hence
\begin{equation}
z^2=\frac{a^2}{\xi^2}\simeq\frac{\theta}{\pi N}\,\sigma N=\frac{\sigma\theta}{\pi}.
\label{z}
\end{equation}
The density cancels. Equations \eqref{disc} and \eqref{z} determine $\sigma$ from the coverage alone. At $\theta=0.1$ they give $4.89$; the full balances at $R=10^{14}$ give $4.91$.

The adatom radius stays fixed while $\xi$ grows. For small $z$, $zK_1(z)\to1$ and $K_0(z)\simeq\ln(2/z)-\gamma$, so
\begin{equation}
\sigma_1\simeq\frac{2\pi}{\ln(2e^{-\gamma}\xi/a_1)}=\frac{4\pi}\Lambda,
\qquad
\Lambda=\ln\frac{4e^{-2\gamma}}{a_1^2\sigma N}.
\end{equation}
Inserting $n\simeq1/(\sigma RN)$ into \eqref{N} gives $N^2dN/d\theta=\sigma_1/(\sigma^2R)$. To leading logarithmic order $\sigma_1$ may be taken at the final coverage, and integration gives
\begin{equation}
N^3\simeq\frac FD\,\frac{4\pi}{\Lambda}S(\theta),\qquad
S(\theta)=3\int_0^\theta\frac{d\theta'}{\sigma(\theta')^2}.
\label{loglaw}
\end{equation}
The integral converges, since $\sigma$ vanishes no faster than an inverse logarithm as $\theta'\to0$.

At fixed $\theta$, both $S$ and $\sigma$ are fixed and $d\Lambda=-d\ln N$. Taking the logarithm of \eqref{loglaw} and differentiating,
\begin{equation}
3\,d\ln N-\frac{d\ln N}{\Lambda}=d\ln\frac FD,
\qquad
\frac{d\ln N}{d\ln(F/D)}=\frac1{3-1/\Lambda}.
\label{local}
\end{equation}
The exponent tends to $1/3$ as $\Lambda\to\infty$, but slowly. At $R=10^{13}$, $\Lambda=9.86$ and \eqref{local} gives $0.345$; integration of the balances over the surrounding two decades gives $0.343$. At $R=10^{14}$ the density from \eqref{loglaw} is $3\%$ above the integrated one.

\section{Moderate values of $D/F$}

The limit is not reached quickly. At $\theta=0.1$ the balances with diffusion capture give these average exponents:
\begin{center}
\begin{tabular}{cc}
Range of $D/F$ & Exponent\\
$10^4$ to $10^6$ & 0.296\\
$10^6$ to $10^8$ & 0.330\\
$10^8$ to $10^{10}$ & 0.340\\
$10^{10}$ to $10^{12}$ & 0.343
\end{tabular}
\end{center}

Two effects lower the first value. One is the initial transient. With constant capture numbers it is the sole departure from the power law; for $\sigma_1=3$ and $\sigma=5$ the exponent in the first range is then $0.303$. The other is that an island captures from adjacent sites, hence from a rim beyond its own area. The rim matters more for small islands. The calculation represents it by adding the fixed width $a_1-1/\sqrt\pi$ to the island radius; removing this width raises the exponent from $0.296$ to $0.302$. The width, $0.39$, is exact for a single atom only. For near-circular lattice clusters of two to a few hundred atoms the lattice Laplace equation gives about $0.45$ to $0.6$, so the model understates the rim, and the third digit of the finite-$D/F$ values depends on this choice. The logarithm acts in the opposite direction.

A stochastic simulation of individual arrivals and hops, which uses no capture numbers, tests the mean-field balances for $D/F$ between $10^4$ and $10^6$. Islands are kept compact, and every nucleated island is counted, even if it later touches another. The resulting densities are $12$ to $18\%$ below those of the balances, and the exponent is $0.281$ against $0.296$. Each density comes from a single random run, so the small difference between the exponents should not be interpreted. The simulation supports the island densities of the balances to within about $20\%$, but does not reach the limiting regime. The cause of the lower density is not identified here.

\section{Two cases with other exponents}

Suppose first that adatoms desorb after a short mean lifetime $\tau_a$, before most of them meet an island or another adatom. Then $n\simeq F\tau_a$, and $dN/dt=\sigma_1Dn^2$ gives, for constant $\sigma_1$,
\begin{equation}
N\simeq\sigma_1D\tau_a^2F\,(Ft).
\end{equation}
As long as all other losses of adatoms are small compared with desorption, the density at fixed dose $Ft$ is linear in $F$ and increases with $D$. Faster diffusion now helps adatoms meet before they leave. Without desorption and at large $D/F$, where \eqref{main} applies, it lowers $N$, because existing islands collect adatoms sooner.

Suppose next that nothing desorbs, but clusters of up to $i$ atoms dissolve easily. If their density follows the equilibrium form $n_i=Cn^i$, nucleation obeys $dN/d\theta=\sigma_iCRn^{i+1}$. With $n\simeq1/(\sigma RN)$ and constant $C$ and capture numbers,
\begin{equation}
N^{i+1}\frac{dN}{d\theta}=\frac{\sigma_iC}{\sigma^{i+1}}R^{-i},
\qquad N\propto\left(\frac FD\right)^{i/(i+2)} .
\end{equation}
The value $i=1$ recovers $1/3$.

\section{Worked example}

Round model parameters are used: hopping barrier $0.40$ eV, thermal energy $0.030$ eV, $\hbar$ times the hopping prefactor $0.006$ eV, $\hbar F=10^{-16}$ eV, lattice spacing $3.0$ \AA, and $\theta=0.1$. Then
\begin{equation}
\hbar D=0.006\,e^{-0.40/0.030}\ \text{eV}=9.72\times10^{-9}\ \text{eV},
\qquad \frac DF=9.72\times10^7 .
\end{equation}

Integration of the balances with diffusion capture gives $\sigma_1=2.13$, $\sigma=5.13$ and $N=7.66\times10^{-4}$ per site. The late balance can be checked:
\begin{equation}
n\simeq\frac1{5.13\times9.72\times10^7\times7.66\times10^{-4}}
=2.6\times10^{-6},
\end{equation}
in agreement with the integrated adatom density. The leading logarithmic formula gives $N=8.57\times10^{-4}$, which is $12\%$ above the integrated value.

A site has area $9.0$ \AA$^2$, so the island density is
\begin{equation}
\frac{7.66\times10^{-4}}{9.0\ \text{\AA}^2}=8.5\times10^{-5}\ \text{\AA}^{-2}
=2.4\times10^{-5}\ \text{bohr}^{-2}.
\end{equation}
The typical spacing, the inverse square root of this density, is about $108$ \AA. An average island holds $0.1/(7.66\times10^{-4})\approx130$ atoms.

Islands first equal adatoms in number at $\theta_\times=1.76\times10^{-4}$, after $\theta_\times/F=1.2$ ms. The full deposit takes $0.1/(1.76\times10^{-4})\approx570$ times as long. In this model the delay before islands dominate is therefore a small part of the deposition.

An eightfold flux multiplies $N$ by $2.005$, an exponent of $0.335$. The closeness to a doubling is not evidence that the limit has been reached. With $N=7.66\times10^{-4}$ and the coverage-only $\sigma=4.89$, $\Lambda\approx5.9$ and \eqref{local} would give $0.353$. The example lies where the average exponents in the table pass through $1/3$ on their way up, as the finite-$D/F$ corrections offset the logarithm. The complete numerical output follows these notes.

\section*{Computed results}
\begin{verbatim}
Disc capture number (dimensionless): z, numerical, formula
  0.05  2.00846  2.00846
  0.40  4.92574  4.92574
  1.50  12.22755  12.22755
Adatom capture radius, lattice quadrature: 0.95511 spacings
Adatom capture radius, formula: 0.95491 spacings
Constant captures: sigma1 = 3, sigma = 5, coverage = 0.1
  density exponent, D/F 1e12 to 1e14: 0.33326
  delay-coverage exponent: 0.50000
  prefactor, integrated and formula: 0.33016 0.33019
Diffusion captures at coverage 0.1
  island sigma, D/F 1e14: 4.9079
  island sigma, coverage-only formula: 4.8853
  Lambda at D/F 1e13: 9.857
  local exponent, integrated: 0.34282
  local exponent, formula: 0.34500
  coverage integral S: 0.02823
  density at D/F 1e14, integrated: 6.7345e-06 per site
  density at D/F 1e14, log formula: 6.9392e-06 per site
Exponent of the balances over two decades of D/F
  1e+04 to 1e+06: 0.2955
  1e+06 to 1e+08: 0.3300
  1e+08 to 1e+10: 0.3403
  1e+10 to 1e+12: 0.3428
  1e4 to 1e6, constant captures: 0.3028
  1e4 to 1e6, no capture rim: 0.3021
Lattice simulation, 240 x 240 sites: D/F, N simulated, N balances
  1e+04  0.01116  0.01352 per site
  1e+05  0.00585  0.00708 per site
  1e+06  0.00306  0.00347 per site
  exponent, simulated: 0.281
  exponent, balances: 0.296
Worked example
  lattice spacing: 3.0 angstrom
  hopping barrier: 0.40 eV
  thermal energy: 0.030 eV
  hbar times hopping prefactor: 0.006 eV
  hbar times D: 9.7176e-09 eV
  hbar times F: 1.0e-16 eV
  coverage: 0.10 monolayer
  D/F: 9.7176e+07
  sigma1 and sigma: 2.1288 5.1345
  adatom density: 2.6088e-06 per site
  island density: 7.6610e-04 per site
  log-formula density: 8.5698e-04 per site
  island density: 8.5122e-05 angstrom^-2
  island density: 2.3837e-05 bohr^-2
  island spacing N^(-1/2): 108.39 angstrom
  mean island size: 130.5 atoms
  delay coverage, N = n: 1.7632e-04 monolayer
  delay time: 1.1605e-03 s
  density ratio for eightfold flux: 2.0052
  exponent for eightfold flux: 0.3346
\end{verbatim}
